# Blatt's lattice-dilation correction to the Friedel sum rule: verification in Python

```python
# RESULT UNDER TEST: Blatt's lattice correction to the Friedel sum rule,
#   (2/pi) sum_l (2l+1) delta_l(kF) = Zs - Zh - Zh*v,  v = s/gamma,
#   gamma = 3(1-nu)/(1+nu).
# Zs, Zh: solute and host valences; delta_l: phase shifts; kF: Fermi wavevector.
# s: relative atomic-volume change per unit solute fraction; nu: Poisson ratio.
# v: host volume pushed through an enclosing sphere, per atomic volume.
# Lengths are in nm, energies in eV, elastic constants in GPa.
# The host has rough potassium parameters; the solute is a model.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

pi = np.pi
lattice_a = 0.53
host_valence = 1
swelling = 0.20
c11, c12, c44 = 3.7, 3.1, 1.9
omega = lattice_a**3 / 2
cell_radius = (3 * omega / (4 * pi))**(1 / 3)
kF = (3 * pi**2 * host_valence / omega)**(1 / 3)
h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
coulomb = sc.e / (4 * pi * sc.epsilon_0) * 1e9
fermi_energy = h2m * kF**2
LMAX = 6


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def window(r, r1, r2):
    """Smooth counting window: one below r1, zero above r2."""
    t = np.clip((r - r1) / (r2 - r1), 0, 1)
    return 1 - t**4 * (35 - 84 * t + 70 * t**2 - 20 * t**3)


def octant(n):
    """Directions and normalized weights for cubic-symmetric averages."""
    z, wz = gauss(0, 1, n)
    p, wp = gauss(0, pi / 2, n)
    z, p = np.meshgrid(z, p, indexing="ij")
    s = np.sqrt(1 - z**2)
    d = np.stack([s * np.cos(p), s * np.sin(p), z], axis=-1).reshape(-1, 3)
    return d, (np.outer(wz, wp) / (pi / 2)).ravel()


# ---------- isotropic elasticity: derived factor and finite elements ----------
bulk = (c11 + 2 * c12) / 3
shear_voigt = (c11 - c12 + 3 * c44) / 5
shear_reuss = 5 * (c11 - c12) * c44 / (4 * c44 + 3 * (c11 - c12))
shear = (shear_voigt + shear_reuss) / 2
poisson = (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))
gamma = 3 * (1 - poisson) / (1 + poisson)
v = swelling / gamma
strength = v * omega / (4 * pi)


def elastic_sphere():
    """Minimize the elastic energy of a free sphere with a forced inner wall."""
    r = np.geomspace(cell_radius, 30 * cell_radius, 2501)
    h, rm = np.diff(r), (r[1:] + r[:-1]) / 2
    lam = bulk - 2 * shear / 3
    be = np.stack([-1 / h, 1 / h])
    bg = np.stack([0.5 / rm, 0.5 / rm])
    k = np.empty((2, 2, len(h)))
    for i in range(2):
        for j in range(2):
            k[i, j] = rm**2 * h * ((lam + 2 * shear) * be[i] * be[j]
                + 2 * lam * (be[i] * bg[j] + bg[i] * be[j])
                + 4 * (lam + shear) * bg[i] * bg[j])
    n = len(r)
    diag = np.zeros(n)
    diag[:-1] += k[0, 0]
    diag[1:] += k[1, 1]
    off = k[0, 1]
    inner = v * omega / (4 * pi * r[0]**2)
    band = np.zeros((3, n - 1))
    band[1] = diag[1:]
    band[0, 1:] = off[1:]
    band[2, :-1] = off[1:]
    rhs = np.zeros(n - 1)
    rhs[0] = -off[0] * inner
    u = np.r_[inner, solve_banded((1, 1), band, rhs)]
    i = np.searchsorted(rm, 0.7 * r[-1])
    dilation = (u[i + 1] - u[i]) / h[i] + (u[i + 1] + u[i]) / rm[i]
    total = 4 * pi * r[-1]**2 * u[-1]
    uniform = dilation * 4 * pi * r[-1]**3 / 3
    hole = 4 * pi * r[0]**2 * u[0]
    return total / hole, (total - uniform) / hole


gamma_fe, local_fe = elastic_sphere()
assert abs(gamma_fe / gamma - 1) < 1e-3
assert abs(local_fe - 1) < 1e-3

# ---------- count displaced ions on a bcc lattice ----------
m = np.arange(-25, 26)
grid = np.stack(np.meshgrid(m, m, m, indexing="ij"), axis=-1).reshape(-1, 3)
sites = lattice_a * np.concatenate([grid, grid + 0.5])
distance = np.linalg.norm(sites, axis=1)
keep = (distance > 0.1 * lattice_a) & (distance < 24 * lattice_a)
sites, distance = sites[keep], distance[keep]
image = 0.01 * (gamma - 1) * v / 3  # linear image strain at 1 at.% solute


def ion_loss(alpha, r2):
    moved = distance * (1 + alpha) + strength / distance**2
    reference = distance * (1 + alpha)
    r1 = 4 * lattice_a
    return np.sum(window(reference, r1, r2) - window(moved, r1, r2))


loss_plain = ion_loss(0, 23 * lattice_a)
loss_image = ion_loss(image, 23 * lattice_a)
loss_small = ion_loss(image, 17 * lattice_a)
for loss in (loss_plain, loss_image, loss_small):
    assert abs(loss / v - 1) < 3e-3

# ---------- cubic anisotropy: Fourier average and real-space flux ----------


def inverse_acoustic(d):
    t = (c12 + c44) * d[..., :, None] * d[..., None, :]
    for i in range(3):
        t[..., i, i] = c44 + (c11 - c44) * d[..., i]**2
    return np.linalg.inv(t)


d, w = octant(40)
flux_fourier = np.sum(w * np.einsum("ni,nij,nj->n", d, inverse_acoustic(d), d))


def green(x):
    """Elastic Green tensor from an average over a perpendicular circle."""
    r = np.linalg.norm(x, axis=1)
    n = x / r[:, None]
    e1 = np.cross(n, np.array([0.3, -0.8, 0.5]))
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(n, e1)
    t = np.arange(80) * pi / 80
    circle = (np.cos(t)[None, :, None] * e1[:, None, :]
              + np.sin(t)[None, :, None] * e2[:, None, :])
    return inverse_acoustic(circle).mean(axis=1) / (4 * pi * r[:, None, None])


d, w = octant(20)
flux_real = 0.0
for j in range(3):
    step = np.zeros(3)
    step[j] = 1e-3
    deriv = (green(d + step) - green(d - step)) / 2e-3
    flux_real -= 4 * pi * np.sum(w * np.einsum("ni,ni->n", d, deriv[:, :, j]))
assert abs(flux_real / flux_fourier - 1) < 2e-3
gamma_cubic = 1 / (bulk * flux_fourier)
v_cubic = swelling / gamma_cubic

# ---------- phase shifts and the Friedel sum rule ----------


def phase_shifts(k, height, radius):
    """Square barrier (height > 0) or well; height is in Fermi energies."""
    k = np.asarray(k, dtype=float)
    q = np.sqrt(k**2 - height * kF**2 + 0j)
    out = []
    for l in range(LMAX + 1):
        ji = spherical_jn(l, q * radius)
        dji = q * spherical_jn(l, q * radius, derivative=True)
        jo, yo = spherical_jn(l, k * radius), spherical_yn(l, k * radius)
        djo = k * spherical_jn(l, k * radius, derivative=True)
        dyo = k * spherical_yn(l, k * radius, derivative=True)
        out.append(np.arctan(((djo * ji - dji * jo)
                              / (dyo * ji - dji * yo)).real))
    return np.array(out)


ells = np.arange(LMAX + 1)


def friedel_charge(height, radius):
    return 2 / pi * np.sum((2 * ells + 1) * phase_shifts(kF, height, radius))


def fit_height(charge, radius):
    return brentq(lambda h: friedel_charge(h, radius) - charge, -1.2, 0.9)


def electron_excess(height, radius):
    """Integrate the change of electron density from explicit wavefunctions."""
    k, wk = gauss(0, kF, 120)
    q = np.sqrt(k**2 - height * kF**2 + 0j)
    delta = phase_shifts(k, height, radius)
    ri, wi = gauss(0, radius, 40)
    ro, wo = gauss(radius, 8.0, 320)
    total = 0.0
    for l in range(LMAX + 1):
        cd, sd = np.cos(delta[l])[:, None], np.sin(delta[l])[:, None]
        kr = k[:, None] * radius
        edge = cd * spherical_jn(l, kr) - sd * spherical_yn(l, kr)
        amp = edge / spherical_jn(l, q * radius)[:, None]
        inside = (amp * spherical_jn(l, q[:, None] * ri)).real
        free_o = spherical_jn(l, k[:, None] * ro)
        outside = cd * free_o - sd * spherical_yn(l, k[:, None] * ro)
        free_i = spherical_jn(l, k[:, None] * ri)
        radial = ((inside**2 - free_i**2) @ (wi * ri**2)
                  + (outside**2 - free_o**2)
                  @ (wo * ro**2 * window(ro, 2.0, 8.0)))
        total += 4 / pi * (2 * l + 1) * np.sum(wk * k**2 * radial)
    return total


z_eff = -host_valence * v
barrier = fit_height(z_eff, cell_radius)
excess = electron_excess(barrier, cell_radius)
assert abs(excess - z_eff) < 1e-3
test_well = fit_height(0.3, cell_radius)
assert abs(electron_excess(test_well, cell_radius) - 0.3) < 2e-3

# ---------- transport cross-section and resistivity ----------


def sigma_transport(delta):
    return 4 * pi / kF**2 * np.sum((ells[:-1] + 1)
                                   * np.sin(delta[:-1] - delta[1:])**2)


def resistivity(sigma):
    """Residual resistivity in micro-ohm cm for 1 at.% solute."""
    return (0.01 * sc.hbar * kF * 1e9 * sigma * 1e-18
            / (host_valence * sc.e**2) * 1e8)


def model_resistivity(charge, radius):
    h = fit_height(charge, radius)
    return resistivity(sigma_transport(phase_shifts(kF, h, radius)))


delta = phase_shifts(kF, barrier, cell_radius)
sigma = sigma_transport(delta)
x, wx = gauss(-1, 1, 40)
amplitude = sum((2 * l + 1) * np.exp(1j * delta[l]) * np.sin(delta[l])
                * eval_legendre(l, x) for l in ells) / kF
sigma_angle = 2 * pi * np.sum(wx * abs(amplitude)**2 * (1 - x))
# The finite partial-wave sum omits one cross term at its upper edge.
assert abs(sigma_angle / sigma - 1) < 1e-5
rho = resistivity(sigma)
rho_wide = model_resistivity(z_eff, 1.3 * cell_radius)
rho_cubic = model_resistivity(-host_valence * v_cubic, cell_radius)
rho_div_plain = model_resistivity(1.0, cell_radius)
rho_div_blatt = model_resistivity(1.0 + z_eff, cell_radius)

# ---------- Born estimate of scattering by the strained lattice ----------


def born_sigma(q, wq, potential_squared):
    return np.sum(wq * q**3 * potential_squared) / (16 * pi * h2m**2 * kF**4)


q, wq = gauss(0, 2 * kF, 40)
weak = 1e-3
weak_ft = (weak * fermi_energy * 4 * pi * cell_radius**3
           * spherical_jn(1, q * cell_radius) / (q * cell_radius))
weak_exact = sigma_transport(phase_shifts(kF, weak, cell_radius))
assert abs(born_sigma(q, wq, weak_ft**2) / weak_exact - 1) < 1e-2

screening_sq = 4 * kF / (pi * sc.physical_constants["Bohr radius"][0] * 1e9)


def ion_potential(q, core):
    return -4 * pi * coulomb * host_valence * np.cos(q * core) / (
        q**2 + screening_sq)


def lattice_factor(vectors, r2):
    """First-order change of the host structure sum caused by displacement.

    The displacement is the isotropic field C/r^2. The field of the host's
    cubic constants gives a resistivity about nine times larger.
    """
    use = distance < r2
    r = distance[use]
    phase = vectors @ sites[use].T
    return -strength * (phase * np.sin(phase)) @ (
        window(r, 3 * lattice_a, r2) / r**3)


d, w = octant(5)
small_q = np.sum(w * lattice_factor(1.0 * d, 23 * lattice_a))
assert abs(small_q / (-v) - 1) < 0.05


def lattice_resistivity(nq, ndir, r2, cores):
    q, wq = gauss(0, 2 * kF, nq)
    d, w = octant(ndir)
    square = np.array([np.sum(w * lattice_factor(x * d, r2)**2) for x in q])
    return [resistivity(born_sigma(q, wq, square * ion_potential(q, core)**2))
            for core in cores]


core_radius = 0.11
cores = (core_radius, 0.10, 0.12)
coarse = lattice_resistivity(12, 8, 14 * lattice_a, cores)
fine = lattice_resistivity(16, 12, 18 * lattice_a, cores)
lattice_shift = fine[0] / coarse[0] - 1
assert abs(lattice_shift) < 0.05
rho_point = resistivity(born_sigma(q, wq, (v * ion_potential(q, 0.0))**2))
rho_core = resistivity(born_sigma(q, wq,
                                  (v * ion_potential(q, core_radius))**2))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Lattice parameter, rough K", lattice_a, "nm", 2)
show("Elastic C11, rough K", c11, "GPa", 1)
show("Elastic C12, rough K", c12, "GPa", 1)
show("Elastic C44, rough K", c44, "GPa", 1)
show("Host valence", host_valence, "", 0)
show("Chosen swelling s", swelling, "", 2)
show("Relative lattice-parameter slope s/3", swelling / 3)
show("Atomic volume", omega, "nm^3", 5)
show("Atomic-sphere radius", cell_radius, "nm")
show("Fermi wavevector", kF, "nm^-1", 3)
show("Fermi energy", fermi_energy, "eV", 3)
show("Bulk modulus", bulk, "GPa", 3)
show("Hill shear modulus", shear, "GPa", 3)
show("Poisson ratio", poisson)
show("Elastic factor gamma", gamma)
show("Gamma from finite elements", gamma_fe)
show("Local/hole volume, finite elements", local_fe, "", 5)
show("Displaced volume fraction v", v)
show("Displacement strength C", strength, "nm^3", 6)
show("Lattice ion loss, no image", loss_plain)
show("Lattice ion loss, with image", loss_image)
show("Effective charge, monovalent solute", z_eff, "e")
show("Integrated electron excess", excess, "electrons")
show("Barrier height", barrier * fermi_energy, "eV")
for l in range(3):
    show(f"Phase shift l={l}", delta[l], "rad", 5)
show("Transport cross-section", sigma, "nm^2", 6)
show("Resistivity at 1 at.%", rho, "micro-ohm cm")
show("Mean free path at 1 at.%", omega / (0.01 * sigma), "nm", 1)
show("Resistivity, radius times 1.3", rho_wide, "micro-ohm cm")
show("Effective charge, divalent solute", 1 + z_eff, "e")
show("Divalent resistivity, no correction", rho_div_plain, "micro-ohm cm")
show("Divalent resistivity, corrected", rho_div_blatt, "micro-ohm cm")
show("Elastic anisotropy ratio", 2 * c44 / (c11 - c12), "", 2)
show("Cubic elastic factor", gamma_cubic)
show("Cubic flux, real/Fourier", flux_real / flux_fourier, "", 5)
show("Cubic effective charge", -host_valence * v_cubic, "e")
show("Cubic-charge resistivity", rho_cubic, "micro-ohm cm")
show("Born resistivity, point ion", rho_point, "micro-ohm cm")
show("Empty-core radius, rough K", core_radius, "nm", 2)
show("Born resistivity, empty core", rho_core, "micro-ohm cm")
show("Born lattice, isotropic strain, core 0.11 nm", fine[0], "micro-ohm cm")
show("Born lattice, isotropic strain, core 0.10 nm", fine[1], "micro-ohm cm")
show("Born lattice, isotropic strain, core 0.12 nm", fine[2], "micro-ohm cm")
show("Strained-lattice convergence shift", 100 * lattice_shift, "%", 3)
show("Thermal energy/Fermi energy at 300 K",
     sc.k * 300 / sc.e / fermi_energy)
print("all assertions hold")
```

Output:

```
Lattice parameter, rough K: 0.53 nm
Elastic C11, rough K: 3.7 GPa
Elastic C12, rough K: 3.1 GPa
Elastic C44, rough K: 1.9 GPa
Host valence: 1
Chosen swelling s: 0.20
Relative lattice-parameter slope s/3: 0.0667
Atomic volume: 0.07444 nm^3
Atomic-sphere radius: 0.2610 nm
Fermi wavevector: 7.354 nm^-1
Fermi energy: 2.061 eV
Bulk modulus: 3.300 GPa
Hill shear modulus: 0.933 GPa
Poisson ratio: 0.3708
Elastic factor gamma: 1.3770
Gamma from finite elements: 1.3770
Local/hole volume, finite elements: 0.99998
Displaced volume fraction v: 0.1452
Displacement strength C: 0.000860 nm^3
Lattice ion loss, no image: 0.1452
Lattice ion loss, with image: 0.1452
Effective charge, monovalent solute: -0.1452 e
Integrated electron excess: -0.1452 electrons
Barrier height: 0.2048 eV
Phase shift l=0: -0.11015 rad
Phase shift l=1: -0.03221 rad
Phase shift l=2: -0.00390 rad
Transport cross-section: 0.001790 nm^2
Resistivity at 1 at.%: 0.0541 micro-ohm cm
Mean free path at 1 at.%: 4158.3 nm
Resistivity, radius times 1.3: 0.0195 micro-ohm cm
Effective charge, divalent solute: 0.8548 e
Divalent resistivity, no correction: 1.6196 micro-ohm cm
Divalent resistivity, corrected: 1.2616 micro-ohm cm
Elastic anisotropy ratio: 6.33
Cubic elastic factor: 1.3565
Cubic flux, real/Fourier: 1.00000
Cubic effective charge: -0.1474 e
Cubic-charge resistivity: 0.0558 micro-ohm cm
Born resistivity, point ion: 0.1215 micro-ohm cm
Empty-core radius, rough K: 0.11 nm
Born resistivity, empty core: 0.0234 micro-ohm cm
Born lattice, isotropic strain, core 0.11 nm: 0.0053 micro-ohm cm
Born lattice, isotropic strain, core 0.10 nm: 0.0075 micro-ohm cm
Born lattice, isotropic strain, core 0.12 nm: 0.0047 micro-ohm cm
Strained-lattice convergence shift: 0.505 %
Thermal energy/Fermi energy at 300 K: 0.0125
all assertions hold
```
